# Growth spirals on GaAs(001) do not need pure screw dislocations

## A pure edge dislocation that makes a step

Take a GaAs crystal with a flat (001) top surface and lattice constant \(a\). Cut it along half of a \((11\bar1)\) plane, ending the cut inside the crystal on a straight line along \([\bar121]\). Slide the material on one side of the cut relative to the other by

\[
\mathbf b=\frac a2[101],
\]

and rejoin the two faces. The line where the cut ends is now a dislocation with Burgers vector \(\mathbf b\).

Three scalar products tell what has been made. Both the slip and the line lie in the cut plane, because

\[
[101]\cdot[11\bar1]=1+0-1=0,\qquad
[\bar121]\cdot[11\bar1]=-1+2-1=0 .
\]

The faces therefore slide without opening a gap, and no atoms are added or removed. Since \(\mathbf b\) is a lattice vector, the lattices match again after the slip. The third product is

\[
[101]\cdot[\bar121]=-1+0+1=0 .
\]

The Burgers vector is perpendicular to the line: this is a pure edge dislocation, with no screw part at all.

Now look at the top surface. On one side of the cut the material has moved by \((a/2,0,a/2)\), so its surface has risen by \(a/2\). A ledge of that height runs along the trace of the cut, the direction \([1\bar10]\). It ends where the dislocation emerges, because beyond that point nothing was cut. A ledge with a free end on the surface is what a growth spiral needs, and here an edge dislocation supplies it.

The opposite case exists too. Let \(\mathbf b=\frac a2[110]\) and let the line run along \([101]\). With the unit line vector \(\boldsymbol\xi=[101]/\sqrt2\), the screw part is

\[
\mathbf b\cdot\boldsymbol\xi=\frac a2\,\frac{1+0+0}{\sqrt2}=\frac{a}{2\sqrt2},
\]

which is 0.200 nm for \(a=0.565\) nm. Yet \(\mathbf b\) is parallel to the surface. Slip by this vector raises nothing, and as long as the dislocation does not split into partials (see the end of this text) no step ends at the emergence point. A screw part is thus neither necessary nor sufficient for a step on (001).

## The correct statement

Let \(\mathbf n\) be the outward unit normal of the terraces, which are lattice planes; on a miscut (001) wafer this is [001], not the normal of the wafer. A perfect dislocation, one whose Burgers vector is a lattice vector, that emerges on this surface ends a step of signed height

\[
\boxed{h=\mathbf b\cdot\mathbf n}.
\]

The line must cross the surface, \(\boldsymbol\xi\cdot\mathbf n\neq0\); a line lying parallel to the surface has no emergence point. Apart from that, its direction does not matter.

For the sign, let \(\boldsymbol\xi\) point out of the crystal and let circuits run counterclockwise as seen from outside. The displacement \(\mathbf u\) of the atoms from their perfect-lattice positions then obeys

\[
\oint d\mathbf u=\mathbf b .
\]

Reversing \(\mathbf b\) reverses the sense in which the spiral winds, not the size of the step.

### Proof

Walk from atom to atom around the emergence point, far enough out that each atom's neighbours are recognisable as those of a slightly strained lattice. Let the hops be perfect-lattice vectors \(\mathbf t_i\) with two properties: each lies in the surface plane, \(\mathbf t_i\cdot\mathbf n=0\), and together they would close in a perfect crystal, \(\sum_i\mathbf t_i=0\).

In the real crystal, hop \(i\) carries the walker by \(\mathbf t_i+\Delta\mathbf u_i\), where \(\Delta\mathbf u_i\) is the change of displacement between the two atoms. The total is

\[
\mathbf x_{\rm end}-\mathbf x_{\rm start}
=\sum_i\mathbf t_i+\sum_i\Delta\mathbf u_i
=0+\oint d\mathbf u=\mathbf b .
\]

(The last equality neglects the strain between the start and end atoms, which falls off with distance from the line.) The walker has stayed on one lattice plane throughout, but arrives \(\mathbf b\cdot\mathbf n\) higher. The planes parallel to the surface have become a spiral ramp.

The surface itself must return to its own height after one circuit. If \(\mathbf b\cdot\mathbf n\ne0\), it cannot follow one lattice plane all the way round. Somewhere it must change planes, and the net change must cancel the climb: the circuit crosses steps of total height \(\mathbf b\cdot\mathbf n\), taken downward. This holds for every such circuit that encloses no other emergence point, so the step cannot stop within the terrace. It runs on to the edge of the crystal or to another emergence point.

Relaxation of the surface adds a displacement \(\mathbf w\) that has one value at each atom. Then \(\oint d\mathbf w=0\), and the step height is unchanged. \(\blacksquare\)

### Where the screw part enters

Split \(\mathbf b\) into a part along the line and a remainder perpendicular to it, \(\mathbf b=(\mathbf b\cdot\boldsymbol\xi)\boldsymbol\xi+\mathbf b_{\rm e}\). Then

\[
h=(\mathbf b\cdot\boldsymbol\xi)(\boldsymbol\xi\cdot\mathbf n)+\mathbf b_{\rm e}\cdot\mathbf n .
\]

For a line perpendicular to the surface, \(\boldsymbol\xi=\mathbf n\) and \(\mathbf b_{\rm e}\cdot\mathbf n=0\), so \(h=\mathbf b\cdot\boldsymbol\xi\). In this geometry the screw part does equal the step height. For an inclined line the edge part contributes as well:

| \(\mathbf b\) | line | character | screw term | edge term | \(h\) |
|---|---|---|---|---|---|
| \(\frac a2[101]\) | \([101]\) | screw | \(a/2\) | 0 | \(a/2\) |
| \(\frac a2[101]\) | \([011]\) | 60° mixed | \(a/4\) | \(a/4\) | \(a/2\) |
| \(\frac a2[101]\) | \([001]\) | 45° mixed | \(a/2\) | 0 | \(a/2\) |
| \(\frac a2[101]\) | \([\bar121]\) | edge | 0 | \(a/2\) | \(a/2\) |
| \(\frac a2[110]\) | \([101]\) | 60° mixed | \(a/4\) | \(-a/4\) | 0 |

Even for the pure screw, the step is not as high as the Burgers vector is long: \(|\mathbf b|=a/\sqrt2=0.3995\) nm, while \(h=0.2825\) nm.

The five cases were tested by walking through lists of atomic positions. Each crystal was given a displacement winding by \(\mathbf b\) around the line in question, plus a smooth bump imitating relaxation. A square walk of side \(20a\) used only the resulting positions. It climbed 0.285 to 0.287 nm in the first four cases and 0.005 nm in the last. The small excesses over 0.2825 nm and zero come from the strain and the bump at the start of the walk. A walk beside the line returned to its starting atom. The winding was prescribed, so this tests the geometry of the step, not the elastic field.

### Why a/2 is a complete step on GaAs

GaAs has a face-centred cubic lattice with two atoms per lattice point, one Ga and one As, displaced by \(\frac a4[111]\). The smallest nonzero height of a lattice translation along [001] is \(a/2\), and a slab this thick contains one Ga plane and one As plane. Translation by \(\mathbf b\) maps the crystal onto itself, so for a bulk-terminated surface the upper and lower terraces have the same species and bond directions. A ledge of height \(a/4\) would instead join a Ga terrace to an As terrace.

There are twelve vectors of the type \(\frac a2\langle110\rangle\), counting signs. Four have no [001] component; the other eight give steps of height \(a/2\). Spiral hills on (001) can therefore reveal only the second group and miss the first. Their number is not a count of all emerging dislocations.

## Why the step does not grow out

Suppose that atoms attach at steps and no new islands form. An ordinary step sweeps across the surface, completes its layer and disappears at the edge. The step ending at a dislocation cannot disappear, because the climb around the emergence point remains \(\mathbf b\cdot\mathbf n\) however many layers are added. Its outer part advances while its end stays at the dislocation, so it winds up.

If successive turns are a distance \(\lambda\) apart and move at speed \(v\), one passes a given point every \(\lambda/v\). Each passage adds a height \(h\), so the growth rate is

\[
R=\frac{h}{\lambda/v}=\frac{hv}{\lambda}.
\]

A simple lattice model tests both claims. On a grid of 41 by 41 sites, every site with a higher neighbour gains one layer per sweep. With a climb of one layer around the centre, all sites gained 50 layers in the last 200 of 400 sweeps. With no climb they gained none, although the surface had started with an ordinary step. In the first case the turns were 4 sites apart and moved one site per sweep, so \(R=1\times1/4\) layer per sweep, in agreement with \(50/200\).

The dislocation removes the need for nucleation, not the need for supersaturation: without a driving energy the step does not advance. There is also a condition on neighbours. Let a step join two emergence points of opposite \(\mathbf b\cdot\mathbf n\), a distance \(d\) apart. The step bows out between them. If a step curved with a critical radius \(r_c\) stands still, it can come to rest as an arc of radius \(r_c\) through both points, and such an arc exists only for \(d\le2r_c\). The pair therefore emits new steps only for \(d>2r_c\). While it moves, the step is not a circular arc: it is most strongly curved at its pinned ends.

## How far apart are the turns?

Let \(\beta\) be the free energy of a step per length at the growth temperature, taken as equal in all directions. It is lower than the energy of a straight step, because kinks add entropy: on a square lattice of pair sites at 900 K, an energy of 0.30 eV/nm leaves a free energy of only 0.22 eV/nm. Let \(\Delta\mu\) be the energy gained per GaAs pair added to the crystal, and \(\Omega=a^2/2\) the area per pair in one layer. A circular island of radius \(r\) costs

\[
G(r)=2\pi r\beta-\pi r^2\frac{\Delta\mu}{\Omega}.
\]

Setting \(dG/dr=2\pi\beta-2\pi r\Delta\mu/\Omega=0\) gives

\[
r_c=\frac{\beta\Omega}{\Delta\mu}.
\]

The second derivative is negative, so this is a maximum. Using \(\Delta\mu/\Omega=\beta/r_c\), its height is

\[
G^*=2\pi\beta r_c-\pi r_c^2\frac{\beta}{r_c}=\pi\beta r_c .
\]

When a step of curvature \(\kappa\) advances by a small distance \(\delta\), each unit of its length grows by \(\kappa\delta\). This costs \(\beta\kappa\) per area swept, or \(\beta\Omega\kappa\) per pair. The remaining driving energy is \(\Delta\mu-\beta\Omega\kappa=\Delta\mu(1-r_c\kappa)\). If the speed is proportional to the local driving energy,

\[
v=v_0(1-r_c\kappa),
\]

where \(v_0\) is the speed of a straight step. This is a model of local attachment; it ignores competition between steps for arriving atoms. The linear form also assumes \(\Delta\mu\ll kT\). If the speed is instead proportional to \(e^{\Delta\mu(1-r_c\kappa)/kT}-1\), then at \(\Delta\mu/kT=0.155\), the value in the worked example, the spacing found below rises from 19.0 to 19.7 \(r_c\), or from 76 to 78 nm.

Describe the step by its polar angle \(\theta(r,t)\) and define \(\psi=-r\,\partial\theta/\partial r\), positive when the outer part lags behind. The tangent has radial and angular components \((1,-\psi)\), so the unit normal on the advancing side is \((\psi,1)/S\) with \(S=\sqrt{1+\psi^2}\). For rotation at angular speed \(\omega\), a point at fixed \(r\) moves at \(\omega r\) in the angular direction, and its normal speed is \(\omega r/S\). The curvature is the divergence of the normal:

\[
\kappa=\frac1r\frac{d}{dr}\!\left(\frac{r\psi}{S}\right)
=\frac{\psi}{rS}+\frac{\psi'}{S^3},
\]

because \((\psi/S)'=\psi'/S-\psi^2\psi'/S^3=\psi'/S^3\). Measure lengths in \(r_c\) and speeds in \(v_0\). Then \(\omega r/S=1-\kappa\), and multiplication by \(S^3\) gives

\[
\psi'=S^3-\omega rS^2-\frac{S^2\psi}{r}.
\]

Near the core put \(\psi=cr\). The equation becomes \(c=1-c\), so \(c=1/2\) and \(\kappa=2c=1\): the tip has the critical curvature and stays at rest. Far out the curvature vanishes, so \(\omega r/S\to1\) and \(\psi\approx\omega r\).

These two conditions fix \(\omega\). If \(\omega\) is too small, the solution started at the core runs away to values far above \(\omega r\); if it is too large, the solution turns down to zero. Narrowing the interval between these outcomes gives \(\omega=0.33096\,v_0/r_c\). As a test, an initially straight step pinned at the core was followed in time under the same speed law. It wound itself up and rotated at \(0.33103\,v_0/r_c\).

Far from the core \(|\partial\theta/\partial r|=\psi/r\to\omega/v_0\). One full turn, a change of \(2\pi\) in \(\theta\), thus occupies

\[
\lambda=\frac{2\pi v_0}{\omega}=18.985\,r_c .
\]

This is the outer limit. At \(r=10r_c\) the computed \(|\partial\theta/\partial r|\) is still 7% above \(\omega/v_0\), although the step has made only 0.6 turn by then. The first full turn ends near \(17r_c\), and the following gaps approach the limit from below.

## Numbers for vapour-phase epitaxy

Take \(a=0.565\) nm (the room-temperature value; thermal expansion adds about 0.4% at growth temperature), 900 K (\(kT=0.0776\) eV) and a growth rate of 1 µm/h, or 0.2778 nm/s. For the step choose the round values \(\beta=0.30\) eV/nm and \(\Delta\mu=0.012\) eV. Then

\[
h=\frac{0.565}{2}=0.2825\ \text{nm},\qquad
\Omega=\frac{0.565^2}{2}=0.1596\ \text{nm}^2,
\]

\[
r_c=\frac{0.30\times0.1596}{0.012}=3.99\ \text{nm},\qquad
\lambda=18.985\times3.99\approx76\ \text{nm}.
\]

The spiral is a very flat hill, with slope \(\arctan(h/\lambda)=0.21^\circ\). One turn adds one layer and takes \(h/R=0.2825/0.2778=1.02\) s; a film 1 µm thick needs 3540 turns. The step speed consistent with the chosen growth rate is \(v_0=R\lambda/h\approx74\) nm/s. It is inferred from that rate, not predicted. A pair of opposite dislocations needs a separation above \(2r_c\approx8\) nm to emit steps.

The temperature and growth rate are ordinary for vapour-phase epitaxy of GaAs. The values of \(\beta\) and \(\Delta\mu\) are not measured, and \(\lambda\) is proportional to their ratio. Real GaAs(001) breaks the assumption of isotropy, since steps along \([110]\) and \([1\bar10]\) have different atomic structures. Changing \(\beta\) to half or one and a half times its value, with \(\Delta\mu\) held fixed, moves the spacing to 38 or 114 nm. This shows the sensitivity, but it does not solve the anisotropic problem. None of it alters \(h\).

### What the spacing estimate leaves out

**Thermal wandering.** Divide a nearly straight step of length \(L\), pinned at one end, into segments of length \(s\). A sideways offset \(q\) of one segment lengthens it by \(q^2/2s\) and costs \(\beta q^2/2s\), so \(\langle q^2\rangle=kTs/\beta\). The \(L/s\) independent offsets add up to \(\langle x^2\rangle=kTL/\beta\) at the free end. For \(L=\lambda\) the root-mean-square value is 4.4 nm, or 6% of the spacing. This uses isotropy: in general \(\beta\) is replaced here by the stiffness \(\beta+d^2\beta/d\phi^2\), with \(\phi\) the direction of the step, and on the square lattice at 900 K mentioned above the stiffness lies 22% above \(\beta\) along an axis and 17% below it on the diagonal. Over this length the wandering is small compared with the spacing; a longer free stretch wanders more, in proportion to \(\sqrt L\). Near the core, where the factor 19 is fixed, the relevant length is \(r_c\): for \(L=r_c\) the formula gives 1.0 nm, a quarter of \(r_c\), so the smooth tip shape holds only as an average.

**Nucleation on terraces.** The barrier is \(G^*=\pi\times0.30\times3.99=3.76\) eV, or 48 \(kT\). Even with an attempt rate of \(kT/(2\pi\hbar)=1.9\times10^{13}\) s\(^{-1}\) at every site, the estimate is \(6\times10^{-4}\) nuclei per area \(\lambda^2\) and turn. This is a count per area \(\lambda^2\): taken at face value it would give one nucleus per turn on a hill of radius 1.75 µm. It is a generous upper bound, because atoms attach to a step moving at 74 nm/s far less often than \(10^{13}\) times per second. The result depends strongly on \(\beta\): since \(r_c\propto\beta\), \(G^*\propto\beta^2\). Half the edge energy leaves 12 \(kT\), and the same estimate then no longer excludes islands. Step energies reported for reconstructed GaAs(001) can lie well below 0.30 eV/nm. At \(\beta=0.10\) eV/nm the barrier is only \(48.5/9=5.4\,kT\), and growth without nucleation would need a smaller \(\Delta\mu\).

**Diffusion.** Let \(\Gamma=0.983\) layers per second arrive between two straight steps that hold the adatom coverage at its equilibrium value \(c_0\). Without evaporation, \(Dc''=-\Gamma\) gives \(c-c_0=\Gamma x(\lambda-x)/2D\), with the mid-terrace value \(\Gamma\lambda^2/8D\). This equals the driving excess \(c_0(e^{\Delta\mu/kT}-1)=0.167\,c_0\) when \(Dc_0\approx4200\) nm²/s, or \(4.2\times10^{-11}\) cm²/s. Local attachment needs a much larger \(Dc_0\). Otherwise neighbouring turns compete for atoms, and \(\lambda=19r_c\) cannot be relied on.

**Strain near the core.** Material added near the line is strained, which lowers the driving energy. For the field of a screw dislocation, with energy density \(\mu b^2/8\pi^2r^2\), a shear modulus \(\mu\) of 33 to 44 GPa and a volume \(a^3/4\) per pair, the cost equals \(\Delta\mu\) at 1.25 to 1.44 nm and is still 10 to 13% of it at \(r_c\). Subtracting it in the speed law, with a core radius of 0.4 to 0.8 nm, raises the spacing to 21–23 \(r_c\), or 85 to 93 nm, depending on how the field is cut off at the core. This is an estimate: the field of an inclined or mixed line at a surface differs.

**Miscut.** A wafer misoriented by an angle \(\alpha\) carries steps a distance \(h/\tan\alpha\) apart: 32 nm at 0.5° and 8 nm at 2°. If this is less than \(\lambda\), the train of steps grows the surface faster than the spiral could, and no spiral hill forms while the train lasts. With the numbers above a hill needs a miscut below about 0.2°.

**Inclined lines.** If a dislocation along \([011]\) continues in that direction as the film grows, its emergence point moves sideways as fast as the surface rises, at 0.28 nm/s. This is 0.4% of the step speed, so the spiral can follow its moving centre.

**Splitting.** A dislocation lying in \((11\bar1)\) can divide into two partial dislocations joined by a stacking fault:

\[
\frac a2[101]=\frac a6[2\bar11]+\frac a6[112].
\]

Their [001] components are \(a/6=0.094\) nm and \(a/3=0.188\) nm, which add up to \(a/2\). If the two partials emerge roughly 4 nm apart on the surface, the step is divided over about 5% of one spiral spacing. That distance equals \(r_c\), however, the scale on which the factor 19 is fixed for a point-like core, so a split core can change the spacing. The gap also depends on the line: \([\bar121]\) meets the trace \([1\bar10]\) at 30°, so on the surface its partials lie twice as far apart as the fault is wide. A circuit enclosing both partials still finds the full height \(a/2\). The dislocation with \(\mathbf b=\frac a2[110]\) along \([101]\) can split too, in \((1\bar1\bar1)\), into \(\frac a6[211]+\frac a6[12\bar1]\). The heights \(+a/6\) and \(-a/6\) cancel, so no step leaves the pair, but a short ledge joins the two partials. The rule \(h=\mathbf b\cdot\mathbf n\) decides whether a step leaves the emergence point, while a spiral hill also needs enough distance from opposite dislocations and a small miscut; it does not show that a dislocation with \(h=0\) leaves growth unaffected.

The numerical output below lists the values used here.

## Table of computed values

```
STEP HEIGHTS (angle between b and line; lengths in nm)
b=a/2[101], line [101]: angle 0.0 deg, screw part 0.400, b.n 0.2825, traced 0.285
b=a/2[101], line [011]: angle 60.0 deg, screw part 0.200, b.n 0.2825, traced 0.287
b=a/2[101], line [001]: angle 45.0 deg, screw part 0.282, b.n 0.2825, traced 0.286
b=a/2[101], line [-121]: angle 90.0 deg, screw part 0.000, b.n 0.2825, traced 0.287
b=a/2[110], line [101]: angle 60.0 deg, screw part 0.200, b.n 0.0000, traced 0.005
length of b = a/2[101]: 0.3995 nm
smallest lattice-translation height: 0.2825 nm
atomic planes in one step (Ga and As): 2
GROWTH AT STEPS ONLY (last 200 of 400 sweeps)
layers gained, winding 1: 50
layers gained, winding 0: 0
step spacing in this model: 4.0 sites
ROTATING SPIRAL
omega r_c/v0, shooting: 0.33096
omega r_c/v0, time-dependent: 0.33103
spacing/r_c = 2 pi v0/(omega r_c): 18.985
outer slope/omega at r = 10 r_c: 1.074
WORKED EXAMPLE, INPUTS
lattice constant a: 0.565 nm
temperature: 900 K; kT: 0.07756 eV
growth rate: 1.0 um/h = 0.2778 nm/s
edge energy beta: 0.30 eV/nm
driving energy dmu: 0.012 eV per pair
WORKED EXAMPLE, RESULTS
step height: 0.2825 nm
area per pair: 0.1596 nm^2
critical radius: 3.990 nm
spiral spacing: 75.76 nm
hill slope: 0.214 deg
layers per second: 0.9833 1/s
time per turn: 1.017 s
straight-step speed: 74.49 nm/s
turns for 1 um of film: 3540
NEGLECTED EFFECTS
thermal wandering over one spacing: 4.43 nm
wandering/spacing: 0.0584
nucleation barrier: 3.761 eV = 48.49 kT
attempt rate kT/(2 pi hbar): 1.875e+13 1/s
nuclei per patch and turn, upper estimate: 5.98e-04
spacing at 0.5 beta and 1.5 beta: 37.9, 113.6 nm
relative driving excess exp(dmu/kT)-1: 0.1673
D times equilibrium coverage at limit: 4215 nm^2/s
drift of emergence point, line [011]: 0.2778 nm/s
drift/step speed: 0.00373
partial step heights: 0.0942, 0.1883 nm
partial separation (rough input): 4.0 nm
partial separation/spacing: 0.0528
```
